# Resonant two-magnon splitting of uniform precession in a garnet sphere: a numerical check

```python
# Result under test: in a saturated sphere the uniform precession (frequency w0)
# can split resonantly into two magnons only for w0 < (2/3) wM,
# where wM = gamma*mu0*Ms. For mu0*Ms = 0.176 T this is about 3.3 GHz.
# Reduced units: all frequencies are divided by wM, times multiplied by wM.
#   w0     uniform-mode frequency = gamma * applied field
#   wi     w0 - 1/3, frequency belonging to the internal field
#   ex     exchange frequency gamma*D*k^2 of a magnon with wave number k
#   theta  angle between the wave vector and the static field
#   cone   opening half-angle of the uniform precession, in radians
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def torque(t, d, w0, cone, theta, ex):
    """Linearized precession of a plane-wave deviation d about the moving state."""
    m = (np.sin(cone) * np.cos(w0 * t), np.sin(cone) * np.sin(w0 * t), np.cos(cone))
    B = (-m[0] / 3, -m[1] / 3, w0 - m[2] / 3)
    s, c = np.sin(theta), np.cos(theta)
    along_k = s * d[0] + c * d[2]
    b = (-s * along_k - ex * d[0], -ex * d[1], -c * along_k - ex * d[2])
    return -np.array([
        d[1] * B[2] - d[2] * B[1] + m[1] * b[2] - m[2] * b[1],
        d[2] * B[0] - d[0] * B[2] + m[2] * b[0] - m[0] * b[2],
        d[0] * B[1] - d[1] * B[0] + m[0] * b[1] - m[1] * b[0]])


def floquet_growth(w0, cone, theta, ex, steps):
    """Largest exponential growth rate of the deviation, from one full period."""
    theta, ex = np.atleast_1d(theta), np.atleast_1d(ex)
    basis = np.array([[np.cos(cone), 0.0], [0.0, 1.0], [-np.sin(cone), 0.0]])
    d = np.repeat(basis[:, :, None], theta.size, axis=2)
    period = 2 * np.pi / w0
    h = period / steps
    args = (w0, cone, theta, ex)
    for j in range(steps):
        t = j * h
        k1 = torque(t, d, *args)
        k2 = torque(t + h / 2, d + h / 2 * k1, *args)
        k3 = torque(t + h / 2, d + h / 2 * k2, *args)
        k4 = torque(t + h, d + h * k3, *args)
        d = d + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    monodromy = np.einsum('ia,ibn->nab', basis, d)
    multipliers = np.linalg.eigvals(monodromy)
    return np.log(np.abs(multipliers).max(axis=1)) / period


def eigen_frequency(w0, theta, ex):
    """Magnon frequency from the eigenvalues of the torque equation at rest."""
    unit = np.eye(3)
    cols = [torque(0.0, unit[j], w0, 0.0, theta, ex)[:2] for j in (0, 1)]
    return np.abs(np.linalg.eigvals(np.array(cols).T).imag).max()


def dispersion(wh, theta):
    return np.sqrt(wh * (wh + np.sin(theta)**2))


def growth_formula(cone, theta, wh, wk):
    return cone * np.sin(2 * theta) * (1 + wh / wk) / 4


def resonant_angle(w0, wh):
    return np.arcsin(np.sqrt((w0**2 / 4 - wh**2) / wh))


# Demagnetizing field of the sphere from its surface charge, off centre
u, weight = np.polynomial.legendre.leggauss(80)
azimuth = np.arange(160) * 2 * np.pi / 160
U, P = np.meshgrid(u, azimuth, indexing='ij')
R = np.sqrt(1 - U**2)
surface = np.array([R * np.cos(P), R * np.sin(P), U])
sep = np.array([0.2, 0.1, 0.3])[:, None, None] - surface
kernel = U * sep / (4 * np.pi * np.sum(sep**2, axis=0)**1.5)
demag = np.sum(kernel * weight[None, :, None], axis=(1, 2)) * 2 * np.pi / 160
assert np.allclose(demag, [0, 0, -1 / 3], atol=1e-9)

# Dispersion against eigenvalues
for w0, th, ex in [(0.5, 0.3, 0.0), (0.6, 1.1, 0.2), (0.9, 1.5, 0.05)]:
    assert abs(eigen_frequency(w0, th, ex) - dispersion(w0 - 1 / 3 + ex, th)) < 1e-10

# General lower bound: energy matrix = wi + non-negative part
rng = np.random.default_rng(4)
J = np.kron(np.array([[0, 1], [-1, 0]]), np.eye(6))
for trial in range(200):
    X = rng.normal(size=(12, 5))
    freqs = np.abs(np.linalg.eigvals(J @ (0.25 * np.eye(12) + X @ X.T)).imag)
    assert freqs.min() > 0.25 - 1e-6

# Frequency limit from the numerically found band bottom


def mismatch(w0):
    lowest = min(eigen_frequency(w0, th, ex)
                 for th in np.linspace(0, np.pi / 2, 19) for ex in (0.0, 0.1, 0.3))
    return w0 - 2 * lowest


limit = brentq(mismatch, 0.5, 0.9)
assert abs(limit - 2 / 3) < 1e-9

# Start of the window when only long plane waves (no exchange) are available;
# the sphere's long surface modes reach higher frequencies and allow
# energy-conserving pairs at lower w0 as well
long_start = brentq(lambda w: w / 2 - eigen_frequency(w, np.pi / 2, 0.0), 0.34, 0.6)
assert abs(long_start - 2 * (np.sqrt(7) - 1) / 9) < 1e-9

# Growth rate: Floquet calculation against the resonant-pair formula
worst = 0.0
for w0 in (0.45, 0.55, 0.62):
    wi = w0 - 1 / 3
    for wh in (wi, 0.5 * (wi + w0 / 2)):
        th = resonant_angle(w0, wh)
        found = floquet_growth(w0, 1e-3, th, wh - wi, 2000)[0]
        worst = max(worst, abs(found / growth_formula(1e-3, th, wh, w0 / 2) - 1))
assert worst < 2e-3

# Coupling vanishes for waves along the field and at right angles to it
assert floquet_growth(0.5, 0.01, 0.0, 0.25 - 1 / 6, 2000)[0] < 3e-4
wh_right = (-1 + np.sqrt(1 + 0.25)) / 2
assert floquet_growth(0.5, 0.01, np.pi / 2, wh_right - 1 / 6, 2000)[0] < 3e-4

# Scan over a coarse grid of angle and exchange, on both sides of the limit.
# The grid steps over the narrow resonance near ex = 1/3, theta = 0, where two
# uniform-mode quanta turn into two magnons at a rate of order cone**2.
TH, EX = np.meshgrid(np.linspace(0, np.pi / 2, 181), np.linspace(0, 0.8, 17))
scan_cone = 0.01
scan = {}
for w0 in (0.45, 0.55, 0.62, 0.71, 0.80, 1.00):
    scan[w0] = floquet_growth(w0, scan_cone, TH.ravel(), EX.ravel(), 200).max()
    if w0 < 2 / 3:
        assert scan[w0] > 0.1 * scan_cone
    else:
        assert scan[w0] < 3 * scan_cone**2

# Worked example; material parameters are rough room-temperature values
Ms_T = 0.176                    # mu0*Ms, tesla
stiff_A = 3.7e-12               # exchange stiffness, J/m
K1 = -600.0                     # cubic anisotropy constant, J/m^3
width_T = 5e-5                  # full resonance linewidth, tesla
diameter = 0.5e-3               # sphere diameter, m
Ms_slope = -0.002               # relative change of Ms per kelvin
warming = 10.0                  # temperature rise, K
gamma_bar = 2 * const.physical_constants['Bohr magneton'][0] / const.h   # Hz/T
Ms = Ms_T / const.mu_0
D = 2 * stiff_A / Ms            # exchange field = D*k^2, T m^2
fM = gamma_bar * Ms_T
f_limit = limit * fM
assert abs(f_limit / 1e9 - 3.3) < 0.05

print(f"mu0 Ms = {Ms_T:.3f} T; Ms = {Ms/1e3:.1f} kA/m")
print(f"gamma/2pi for g=2 = {gamma_bar/1e9:.3f} GHz/T")
print(f"fM = gamma mu0 Ms/2pi = {fM/1e9:.3f} GHz")
print(f"limit w0/wM from band bottom = {limit:.6f}")
print(f"upper limit for splitting = {f_limit/1e9:.3f} GHz")
print(f"applied field at the limit = {f_limit/gamma_bar*1e3:.1f} mT")
print(f"saturation edge fM/3 = {fM/3e9:.3f} GHz")
print(f"start with long plane waves only: w0/wM = {long_start:.4f}")
print(f"start with long plane waves only = {long_start*fM/1e9:.3f} GHz")
print(f"largest relative error of growth formula = {worst:.1e}")
print(f"scan cone angle = {scan_cone:.3f} rad")
for w0, rate in scan.items():
    print(f"scan w0/wM={w0:.2f}, f={w0*fM/1e9:.2f} GHz: max growth/wM on coarse grid = {rate:.2e}")

for f in (3.0e9, 4.0e9):
    B0 = f / gamma_bar
    Bi = B0 - Ms_T / 3
    bottom = gamma_bar * Bi
    print(f"pump {f/1e9:.1f} GHz: applied field = {B0*1e3:.1f} mT")
    print(f"  internal field = {Bi*1e3:.1f} mT")
    print(f"  band bottom = {bottom/1e9:.3f} GHz; half pump = {f/2e9:.3f} GHz")
    assert (bottom < f / 2) == (f < f_limit)
    if bottom < f / 2:
        w0, wi = f / fM, Bi / Ms_T
        th = resonant_angle(w0, wi)
        coefficient = growth_formula(1.0, th, wi, w0 / 2)
        found = floquet_growth(w0, 1e-3, th, 0.0, 2000)[0] / 1e-3
        assert abs(found / coefficient - 1) < 2e-3
        loss = np.pi * gamma_bar * width_T
        critical = loss / (coefficient * 2 * np.pi * fM)
        k_max = np.sqrt((f / 2 - bottom) / gamma_bar / D)
        print(f"  long-wave pair angle = {np.degrees(th):.2f} deg")
        print(f"  growth rate/(cone angle * wM) = {coefficient:.4f}")
        print(f"  growth rate/cone angle = {coefficient*2*np.pi*fM:.3e} 1/s")
        print(f"  amplitude loss rate = {loss:.3e} 1/s")
        print(f"  critical cone angle = {critical*1e3:.3f} mrad")
        print(f"  critical cone angle = {np.degrees(critical):.4f} deg")
        print(f"  wavelength along field = {2*np.pi/k_max*1e6:.3f} um")

# Neglected effect: cubic anisotropy, stiffness from the energy surface


def aniso_field(axis, side):
    n = np.array(axis) / np.linalg.norm(axis)
    e = np.array(side) / np.linalg.norm(side)

    def energy(angle):
        a = (np.cos(angle) * n + np.sin(angle) * e)**2
        return K1 * (a[0] * a[1] + a[1] * a[2] + a[2] * a[0])
    step = 1e-3
    return (energy(step) - 2 * energy(0.0) + energy(-step)) / step**2 / Ms


print(f"rough K1 = {K1:.0f} J/m^3; 2|K1|/Ms = {2*abs(K1)/Ms*1e3:.2f} mT")
axes = {'100': ([1, 0, 0], [0, 1, 0], [0, 0, 1]),
        '111': ([1, 1, 1], [1, -1, 0], [1, 1, -2]),
        '110': ([1, 1, 0], [0, 0, 1], [1, -1, 0])}
for name, (axis, side1, side2) in axes.items():
    p, q = aniso_field(axis, side1), aniso_field(axis, side2)

    def gap(B):
        inner = B - Ms_T / 3
        return np.sqrt((B + p) * (B + q)) - 2 * np.sqrt((inner + p) * (inner + q))
    B_lim = brentq(gap, Ms_T / 3 - min(p, q) + 1e-9, 0.3)
    f_aniso = gamma_bar * np.sqrt((B_lim + p) * (B_lim + q))
    shift = (f_aniso - f_limit) / 1e6
    if name != '110':
        assert abs(shift) < 0.05
    print(f"field along {name}: limit shift = {abs(shift) if abs(shift) < 0.05 else shift:.1f} MHz,"
          f" field at limit = {B_lim*1e3:.1f} mT")

# Neglected effect: standing waves, estimated for a box as wide as the sphere,
# n half-waves along the field, one in each direction across
n = np.arange(1, 2001)
k_sq = (n**2 + 2) * (np.pi / diameter)**2


def lowest_field(B):
    h = B - Ms_T / 3 + D * k_sq
    return np.sqrt(h * (h + Ms_T * 2 / (n**2 + 2)))


B_size = brentq(lambda B: B - 2 * lowest_field(B).min(), 0.09, 0.14)
size_shift = gamma_bar * B_size - f_limit
assert size_shift < 0 and abs(size_shift) < 0.01 * f_limit
print(f"rough exchange stiffness = {stiff_A*1e12:.1f} pJ/m; D = {D:.2e} T m^2")
print(f"sphere diameter = {diameter*1e3:.1f} mm")
print(f"half-waves in lowest standing wave = {n[lowest_field(B_size).argmin()]}")
print(f"finite-size limit shift (box estimate) = {size_shift/1e6:.2f} MHz")

# Neglected effects: linewidth and warming
print(f"rough linewidth {width_T*1e3:.2f} mT = {gamma_bar*width_T/1e6:.2f} MHz")
warm_limit = 2 / 3 * gamma_bar * Ms_T * (1 + Ms_slope * warming)
print(f"rough slope of Ms = {Ms_slope*100:.1f} % per K")
print(f"limit shift for {warming:.0f} K warming = {(warm_limit-f_limit)/1e6:.0f} MHz")
print("verified")
```

Running it gives:

```
mu0 Ms = 0.176 T; Ms = 140.1 kA/m
gamma/2pi for g=2 = 27.992 GHz/T
fM = gamma mu0 Ms/2pi = 4.927 GHz
limit w0/wM from band bottom = 0.666667
upper limit for splitting = 3.284 GHz
applied field at the limit = 117.3 mT
saturation edge fM/3 = 1.642 GHz
start with long plane waves only: w0/wM = 0.3657
start with long plane waves only = 1.802 GHz
largest relative error of growth formula = 4.9e-06
scan cone angle = 0.010 rad
scan w0/wM=0.45, f=2.22 GHz: max growth/wM on coarse grid = 3.41e-03
scan w0/wM=0.55, f=2.71 GHz: max growth/wM on coarse grid = 2.94e-03
scan w0/wM=0.62, f=3.05 GHz: max growth/wM on coarse grid = 1.89e-03
scan w0/wM=0.71, f=3.50 GHz: max growth/wM on coarse grid = -3.45e-12
scan w0/wM=0.80, f=3.94 GHz: max growth/wM on coarse grid = -6.83e-12
scan w0/wM=1.00, f=4.93 GHz: max growth/wM on coarse grid = -1.89e-11
pump 3.0 GHz: applied field = 107.2 mT
  internal field = 48.5 mT
  band bottom = 1.358 GHz; half pump = 1.500 GHz
  long-wave pair angle = 14.27 deg
  growth rate/(cone angle * wM) = 0.2276
  growth rate/cone angle = 7.044e+09 1/s
  amplitude loss rate = 4.397e+06 1/s
  critical cone angle = 0.624 mrad
  critical cone angle = 0.0358 deg
  wavelength along field = 0.641 um
pump 4.0 GHz: applied field = 142.9 mT
  internal field = 84.2 mT
  band bottom = 2.358 GHz; half pump = 2.000 GHz
rough K1 = -600 J/m^3; 2|K1|/Ms = 8.57 mT
field along 100: limit shift = 0.0 MHz, field at limit = 125.9 mT
field along 111: limit shift = 0.0 MHz, field at limit = 111.6 mT
field along 110: limit shift = 9.8 MHz, field at limit = 115.7 mT
rough exchange stiffness = 3.7 pJ/m; D = 5.28e-17 T m^2
sphere diameter = 0.5 mm
half-waves in lowest standing wave = 96
finite-size limit shift (box estimate) = -2.15 MHz
rough linewidth 0.05 mT = 1.40 MHz
rough slope of Ms = -0.2 % per K
limit shift for 10 K warming = -66 MHz
verified
```
